# Gibbs-Thomson shift of the dissolution potential of a 2 nm platinum particle: a numerical check

```python
# Result under test: a metal sphere of radius r dissolving as M = M(z+) + z e-
# has an equilibrium potential below bulk by 2*gamma*Omega/(z*e*r).
# gamma: surface energy, Omega: volume per atom, z: electrons per atom.
# Working units: nm, eV, V (an energy in eV per electron is a potential in V).
import numpy as np
from scipy.constants import e as charge
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.spatial import ConvexHull

J_M2 = 1e-18 / charge            # 1 J/m2 in eV/nm2
GPA = 1e9 * 1e-27 / charge       # 1 GPa in eV/nm3

# Inputs: particle and rough typical platinum values
diameter = 2.0
gamma_si = 2.4
lattice = 0.392
z = 2
gamma = gamma_si * J_M2
radius = diameter / 2
omega = lattice**3 / 4
atoms = 4 * np.pi * radius**3 / (3 * omega)


def radius_of(number):
    return (3 * number * omega / (4 * np.pi))**(1 / 3)


def surface_energy(number):
    return 4 * np.pi * radius_of(number)**2 * gamma


def gibbs_thomson(r):
    return 2 * gamma * omega / r


delta_mu = gibbs_thomson(radius)
shift = -delta_mu / z

# Removing one whole atom from the sphere against the derived slope
one_atom = surface_energy(atoms) - surface_energy(atoms - 1)
assert abs(one_atom / delta_mu - 1) < 2e-3   # finite step, order 1/(6N)

# At the derived potential the free energy must peak at the chosen size


def free_energy(number):
    return surface_energy(number) + z * shift * number


peak = minimize_scalar(lambda n: -free_energy(n), bounds=(10, 2000),
                       method="bounded", options={"xatol": 1e-5})
assert abs(peak.x / atoms - 1) < 1e-3
assert free_energy(0.8 * atoms) < free_energy(atoms)
assert free_energy(1.2 * atoms) < free_energy(atoms)

# Complete dissolution: total surface energy against integrated slope
integral = quad(lambda n: gibbs_thomson(radius_of(n)), 0, atoms)[0]
assert abs(integral / surface_energy(atoms) - 1) < 1e-6
mean_cost = surface_energy(atoms) / atoms
assert abs(mean_cost / delta_mu - 1.5) < 1e-9

# Atomistic truncated octahedra; coordinates in half lattice constants


def cluster(edge_atoms):
    top, cut = 3 * edge_atoms - 3, 2 * edge_atoms - 2
    axis = np.arange(-cut, cut + 1)
    grid = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
    keep = ((np.abs(grid).sum(axis=1) <= top)
            & ((grid.sum(axis=1) - top) % 2 == 0))
    points = grid[keep]
    squares = ((points[:, None, :] - points[None, :, :])**2).sum(axis=2)
    return points, (squares == 2).sum(axis=1)


def facet_slope(number):
    # Faceted Gibbs-Thomson law; bond energy and bond length are one
    volume_atom = 1 / np.sqrt(2)
    edge = (number * volume_atom / (8 * np.sqrt(2)))**(1 / 3)
    height_111 = np.sqrt(6) / 2 * edge
    gamma_111 = np.sqrt(3)
    return 2 * gamma_111 * volume_atom / height_111


shapes = [cluster(n) for n in (2, 3, 4)]
sizes = [len(points) for points, _ in shapes]
excess = [(12 - coord).sum() / 2 for _, coord in shapes]
layer_counts, layer_laws = [], []
for k in range(2):
    counted = excess[k + 1] - excess[k]
    law = quad(facet_slope, sizes[k], sizes[k + 1])[0]
    assert abs(law / counted - 1) < 0.01     # edge and corner terms remain
    layer_counts.append(counted)
    layer_laws.append(law)
points_mid, coord_mid = shapes[1]
surface_atoms = int((coord_mid < 12).sum())
corner_bonds = int(coord_mid.min())
assert corner_bonds == 12 // 2               # equal to a bulk kink atom

# Facets: polyhedron area over the area of a sphere of equal volume
hull = ConvexHull(points_mid)
sphere_area = 4 * np.pi * (3 * hull.volume / (4 * np.pi))**(2 / 3)
facet_factor = hull.area / sphere_area
facet_formula = ((6 + 12 * np.sqrt(3))
                 / ((36 * np.pi)**(1 / 3) * (8 * np.sqrt(2))**(2 / 3)))
assert abs(facet_factor / facet_formula - 1) < 1e-8

# Double layer: minimize charging energy at fixed potential
capacitance_uf = 30.0
phi = 0.7
capacitance = capacitance_uf * 0.01          # F/m2
charging = minimize_scalar(lambda q: q * q / (2 * capacitance) - q * phi)
gamma_drop_layer = capacitance * phi**2 / 2  # J/m2
assert abs(-charging.fun / gamma_drop_layer - 1) < 1e-6

# Adsorbates: site density checked by counting sites of a (111) plane
coverage = 0.25
gain = 0.3
site_density = 4 / (np.sqrt(3) * lattice**2)
reach = 40
axis = np.arange(-reach, reach + 1)
xx, yy = np.meshgrid(axis, axis)
inside = (xx**2 + yy**2 + (xx + yy)**2 <= reach**2).sum()
counted_density = inside / (np.pi * (reach * lattice / 2)**2)
assert abs(counted_density / site_density - 1) < 0.01   # rim of the disc
gamma_drop_ads = coverage * site_density * gain / J_M2

# Elastic relaxation: minimize over strain, then difference over N
stress_si = 5.0
modulus_gpa = 250.0
stress, modulus = stress_si * J_M2, modulus_gpa * GPA


def relaxation(number):
    r = radius_of(number)
    volume, area = number * omega, 4 * np.pi * r**2
    return minimize_scalar(lambda s: 4.5 * modulus * volume * s**2
                           + 2 * stress * area * s).fun


elastic_mu = -2 * stress**2 * omega / (3 * modulus * radius**2)
numeric_mu = (relaxation(atoms + 3) - relaxation(atoms - 3)) / 6
assert abs(numeric_mu / elastic_mu - 1) < 1e-3

# Changes in the size of the potential fall; positive means a larger fall
fall = -shift
change_facets = fall * (facet_factor - 1)
change_layer = -fall * gamma_drop_layer / gamma_si
change_ads = -fall * gamma_drop_ads / gamma_si
change_elastic = elastic_mu / z
corrected = (fall + change_facets + change_layer
             + change_ads + change_elastic)

print(f"particle diameter: {diameter:.1f} nm")
print(f"particle radius: {radius:.1f} nm")
print(f"surface energy: {gamma_si:.1f} J/m2 = {gamma:.2f} eV/nm2")
print(f"lattice constant (rough): {lattice:.3f} nm")
print(f"volume per atom: {omega:.5f} nm3")
print(f"electrons per dissolved atom: {z} (count)")
print(f"atoms in sphere: {atoms:.0f} (count)")
print(f"total surface energy: {surface_energy(atoms):.1f} eV")
print(f"chemical potential rise: {delta_mu:.3f} eV")
print(f"one-atom difference: {one_atom:.3f} eV")
print(f"potential shift: {shift:.3f} V = {1000 * shift:.0f} mV")
print(f"size at free-energy maximum: {peak.x:.0f} atoms")
print(f"mean cost, complete dissolution: {mean_cost:.3f} eV per atom")
print(f"mean shift, complete dissolution: {-mean_cost / z:.3f} V")
for d in (3, 5, 10):
    print(f"shift at diameter {d} nm: {-gibbs_thomson(d / 2) / z:.3f} V")
for k in range(2):
    print(f"clusters {sizes[k]} to {sizes[k + 1]} atoms, excess rise: "
          f"counted {layer_counts[k]:.1f}, law {layer_laws[k]:.1f} bonds")
print(f"surface atoms in {sizes[1]}-atom cluster: {surface_atoms} (count)")
print(f"bonds of a corner atom: {corner_bonds} (count)")
print(f"facet area factor: {facet_factor:.3f} (ratio)")
print(f"capacitance (rough): {capacitance_uf:.0f} uF/cm2")
print(f"distance from zero charge (rough): {phi:.1f} V")
print(f"surface energy drop, double layer: {gamma_drop_layer:.3f} J/m2")
print(f"adsorbate coverage (rough): {coverage:.2f} per site")
print(f"gain per adsorbate (rough): {gain:.1f} eV")
print(f"site density of (111): {site_density:.1f} per nm2")
print(f"surface energy drop, adsorbates: {gamma_drop_ads:.3f} J/m2")
print(f"surface stress (rough): {stress_si:.1f} J/m2")
print(f"bulk modulus (rough): {modulus_gpa:.0f} GPa")
print(f"elastic change of chemical potential: {elastic_mu:.4f} eV")
print(f"change of fall, facets: {change_facets:+.3f} V")
print(f"change of fall, double layer: {change_layer:+.3f} V")
print(f"change of fall, adsorbates: {change_ads:+.3f} V")
print(f"change of fall, elastic: {change_elastic:+.3f} V")
print(f"fall with all four changes: {corrected:.3f} V")
print("tests ok")
```

Output:

```
particle diameter: 2.0 nm
particle radius: 1.0 nm
surface energy: 2.4 J/m2 = 14.98 eV/nm2
lattice constant (rough): 0.392 nm
volume per atom: 0.01506 nm3
electrons per dissolved atom: 2 (count)
atoms in sphere: 278 (count)
total surface energy: 188.2 eV
chemical potential rise: 0.451 eV
one-atom difference: 0.451 eV
potential shift: -0.226 V = -226 mV
size at free-energy maximum: 278 atoms
mean cost, complete dissolution: 0.677 eV per atom
mean shift, complete dissolution: -0.338 V
shift at diameter 3 nm: -0.150 V
shift at diameter 5 nm: -0.090 V
shift at diameter 10 nm: -0.045 V
clusters 38 to 201 atoms, excess rise: counted 174.0, law 173.9 bonds
clusters 201 to 586 atoms, excess rise: counted 270.0, law 270.0 bonds
surface atoms in 201-atom cluster: 122 (count)
bonds of a corner atom: 6 (count)
facet area factor: 1.099 (ratio)
capacitance (rough): 30 uF/cm2
distance from zero charge (rough): 0.7 V
surface energy drop, double layer: 0.073 J/m2
adsorbate coverage (rough): 0.25 per site
gain per adsorbate (rough): 0.3 eV
site density of (111): 15.0 per nm2
surface energy drop, adsorbates: 0.181 J/m2
surface stress (rough): 5.0 J/m2
bulk modulus (rough): 250 GPa
elastic change of chemical potential: -0.0063 eV
change of fall, facets: +0.022 V
change of fall, double layer: -0.007 V
change of fall, adsorbates: -0.017 V
change of fall, elastic: -0.003 V
fall with all four changes: 0.221 V
tests ok
```
